\section*{Thermopower peaks of a point contact with sharp conductance steps}

\section{Problem}

A narrow constriction joins two electron reservoirs. Its transverse motion is quantized, with subband thresholds $E_1<E_2<\dots$. An electron of energy $E$ passes with certainty in every subband whose threshold lies below $E$ and is reflected in all others. The total transmission, per spin, is therefore a staircase,
\begin{equation}
\mathcal T(E)=\sum_n\theta(E-E_n). \label{stair}
\end{equation}
The electrons do not interact and cross the constriction coherently. One reservoir is slightly hotter than the other, and no electric current flows. The thermopower is
\begin{equation}
S=-\frac{V_{\rm hot}-V_{\rm cold}}{T_{\rm hot}-T_{\rm cold}} . \label{Sdef}
\end{equation}
The thermal energy $kT$ is small compared with the subband spacing. The chemical potential $\mu$ is swept through the threshold $E_{N+1}$, so that the conductance changes between plateau $N$ and plateau $N+1$.

\begin{enumerate}
\item What is $S$ when $\mu=E_{N+1}$?
\item Is this the largest value of $|S|$ between the two plateaus? If not, where is the maximum and how high is it?
\item What happens at the first step, $N=0$?
\item Give numbers for a hard-wall strip of width $W=100$ angstrom at $T=5$ K, with the bare electron mass and the third direction frozen in its lowest state. How do a finite step width and a higher temperature change them?
\end{enumerate}

The algebra is in atomic units, $\hbar=m_e=e=1$, where $e>0$ is the elementary charge and the electron has charge $-1$. Boltzmann's constant $k$ is kept, and $e$ is restored in results.

\section{First estimate by scaling}

The thermopower measures how far, on average, the energy of the current-carrying electrons lies from $\mu$. In order of magnitude, $e|S|T$ equals this mean excess energy.

Let $\mu=E_{N+1}$. The $N$ lower subbands transmit equally well above and below $\mu$, so they contribute conductance but no net excess energy. The subband at threshold transmits only the upper half of the thermal window. It counts as half a channel, and its electrons have an excess energy of order $kT$. Averaged over $N+\tfrac12$ channels, the excess is
\begin{equation}
\frac{e|S|}{k}\sim\frac{\tfrac12\cdot 1+N\cdot 0}{N+\tfrac12}=\frac{1}{2N+1}. \label{scaling}
\end{equation}
The numerical factor is uncertain because ``of order $kT$'' has been replaced by $kT$. The estimate also takes for granted that the peak sits at threshold, where the new subband is cut most asymmetrically. Both points need the full calculation.

\section{Exact solution}

\subsection{From the current to an energy average}

With $h=2\pi$ in atomic units and a factor 2 for spin, the particle current from the hot to the cold reservoir is
\begin{equation}
J=\frac1\pi\int dE\,\mathcal T(E)\,[f_{\rm hot}(E)-f_{\rm cold}(E)] . \label{landauer}
\end{equation}
Each reservoir has a Fermi function of the single variable $u=(E-\mu)/kT$,
\begin{equation}
f(u)=\frac{1}{e^u+1}.
\end{equation}
From here on a prime on $f$ means $d/du$. Since $\partial u/\partial\mu=-1/kT$ and $\partial u/\partial T=-u/T$, small differences $\Delta\mu=\mu_{\rm hot}-\mu_{\rm cold}$ and $\Delta T=T_{\rm hot}-T_{\rm cold}$ give, to first order,
\begin{equation}
f_{\rm hot}-f_{\rm cold}=[-f'(u)]\left(\frac{\Delta\mu}{kT}+u\,\frac{\Delta T}{T}\right).
\end{equation}
We insert this in \eqref{landauer} with $dE=kT\,du$ and set $J=0$:
\begin{equation}
\Delta\mu=-k\Delta T\,\langle u\rangle,\qquad
\langle u\rangle=\frac{\int du\,u\,[-f'(u)]\,\mathcal T}{\int du\,[-f'(u)]\,\mathcal T}.
\end{equation}
The spin factor has cancelled. The electron charge is $-1$, so $\Delta\mu=-\Delta V$ and $\Delta V=k\Delta T\langle u\rangle$. With \eqref{Sdef} and $e$ restored,
\begin{equation}
S=-\frac{k}{e}\,s,\qquad s=\langle u\rangle=\frac{\langle E-\mu\rangle}{kT}. \label{Ss}
\end{equation}
The sign has a direct meaning. If transmission favours energies above $\mu$, electrons leave the hot side, which becomes positive, and $S<0$.

The denominator of $\langle u\rangle$ is the conductance in units of $2e^2/h$. To see this, put $\Delta T=0$: the charge current is $-J=(\Delta V/\pi)\int du\,[-f']\mathcal T$, and $1/\pi$ is $2e^2/h$ in atomic units.

\subsection{The contribution of one step}

Let a step lie at $u=x$. It contributes to the denominator
\begin{equation}
\int_x^\infty[-f'(u)]\,du=f(x).
\end{equation}
Its contribution to the numerator follows by partial integration:
\begin{align}
h(x)&=\int_x^\infty u\,[-f'(u)]\,du
=\bigl[-uf(u)\bigr]_x^\infty+\int_x^\infty f(u)\,du \nonumber\\
&=x f(x)+\ln(1+e^{-x}). \label{h}
\end{align}
The last integral uses $f(u)=e^{-u}/(1+e^{-u})$, whose antiderivative is $-\ln(1+e^{-u})$.

Three properties of $h$ are needed. First, $h(0)=\ln2$. Second, $h$ is even, because $h(-x)-h(x)=\int_{-x}^{x}u[-f'(u)]du$ and $-f'(u)=1/[4\cosh^2(u/2)]$ is even, so that the integrand is odd. Third, for $x\gg1$ both terms of \eqref{h} are exponentially small, and $h(x)\simeq(x+1)e^{-x}$. A step far from $\mu$, on either side, thus carries no appreciable excess energy.

For the whole staircase, with $x_n=(E_n-\mu)/kT$,
\begin{equation}
s=\frac{\sum_n h(x_n)}{\sum_n f(x_n)}. \label{sum}
\end{equation}
This holds for any spacing. Now let the spacing be much larger than $kT$, let $\mu$ be near $E_{N+1}$, and write $x=(E_{N+1}-\mu)/kT$. The $N$ lower steps have $f\to1$ and $h\to0$; the higher steps have $f\to0$ and $h\to0$. Hence
\begin{equation}
s(x)=\frac{h(x)}{N+f(x)}. \label{sx}
\end{equation}
At threshold $f(0)=\tfrac12$, which answers the first question:
\begin{equation}
|S(\mu=E_{N+1})|=\frac{k}{e}\,\frac{\ln2}{N+\tfrac12}. \label{threshold}
\end{equation}

\subsection{The true maximum for $N\ge1$}

The numerator of \eqref{sx} is largest at $x=0$, but the denominator still changes there. Differentiating \eqref{h},
\begin{equation}
h'(x)=f+xf'-\frac{e^{-x}}{1+e^{-x}}=f+xf'-f=xf'(x).
\end{equation}
The quotient rule then gives
\begin{align}
s'(x)&=\frac{xf'(N+f)-hf'}{(N+f)^2}
=\frac{f'(x)}{(N+f)^2}\,B(x), \label{sprime}\\
B(x)&=x(N+f)-h=Nx-\ln(1+e^{-x}). \label{B}
\end{align}
The terms $xf$ have cancelled in $B$. Its derivative is $B'(x)=N+f(x)>0$, so $B$ increases strictly. For $N\ge1$ it runs from $-\infty$ to $+\infty$ and has one zero, $x_*$. Since $B(0)=-\ln2<0$, this zero lies at $x_*>0$. Because $f'<0$, $s$ rises for $x<x_*$ and falls for $x>x_*$. The maximum is therefore at $\mu=E_{N+1}-x_*kT$, slightly below threshold.

Its height follows from $B(x_*)=0$ in the first form of \eqref{B}, $x_*(N+f)=h$. Division by $N+f$ gives
\begin{equation}
s(x_*)=x_*. \label{selfconsistent}
\end{equation}
The second form gives $e^{Nx_*}=1+e^{-x_*}$. Multiplying by $e^{x_*}$ and writing $y_N=e^{x_*}$, we find
\begin{equation}
|S|_{\rm peak}=\frac{k}{e}\ln y_N,\qquad y_N^{\,N+1}=y_N+1,\quad y_N>1. \label{peak}
\end{equation}

Equation \eqref{selfconsistent} says that at the peak the mean energy of the current-carrying electrons coincides with the threshold. The reason is simple. Raising the threshold slightly removes electrons whose energy is that of the threshold. If this energy lies below the mean, the mean rises; if it lies above, the mean falls. At $\mu=E_{N+1}$ the removed electrons have energy $\mu$, which is below the mean, so the mean can still grow.

\subsection{How far the peak exceeds the threshold value}

To compare \eqref{peak} with \eqref{threshold}, factor $e^{-x/2}$ out of the logarithm:
\begin{equation}
\ln(1+e^{-x})=\ln\!\left(e^{-x/2}\,2\cosh\frac x2\right)
=-\frac x2+\ln2+\ln\cosh\frac x2 .
\end{equation}
The condition $Nx_*=\ln(1+e^{-x_*})$ becomes
\begin{equation}
\left(N+\tfrac12\right)x_*=\ln2+\ln\cosh\frac{x_*}{2}. \label{exactx}
\end{equation}
For $z>0$ the derivative of $\ln\cosh z$ is $\tanh z$, which lies between $0$ and $z$. Integration from zero gives $0<\ln\cosh z<z^2/2$. With $z=x_*/2$,
\begin{equation}
0<x_*-\frac{\ln2}{N+\frac12}<\frac{x_*^2}{8(N+\frac12)}. \label{bounds}
\end{equation}
The peak is thus higher than the threshold value for every $N\ge1$. For large $N$, $x_*$ is small and $\ln\cosh(x_*/2)\simeq x_*^2/8$. Putting $x_*\simeq\ln2/(N+\frac12)$ in this small term gives the leading excess,
\begin{equation}
x_*-\frac{\ln2}{N+\frac12}\simeq\frac{(\ln2)^2}{8(N+\frac12)^3}. \label{excess}
\end{equation}
Relative to the threshold value the excess falls as $(N+\frac12)^{-2}$. The expression $(k/e)\ln2/(N+\frac12)$ is therefore the leading large-$N$ form of the peak height, as well as the value at threshold. For $N=10$, a numerical root of \eqref{peak} gives an excess of $5.195\times10^{-5}$ in $s$, and \eqref{excess} gives $5.188\times10^{-5}$.

\subsection{The first step}

For $N=0$, equation \eqref{B} reduces to $B(x)=-\ln(1+e^{-x})$, which is negative for all $x$. Then $s'>0$ throughout: $|S|$ grows steadily as $\mu$ is lowered, and there is no peak. Explicitly,
\begin{equation}
s(x)=\frac{h(x)}{f(x)}=x+(1+e^x)\ln(1+e^{-x})\longrightarrow x+1
\qquad(x\to\infty), \label{pinch}
\end{equation}
because $\ln(1+e^{-x})\simeq e^{-x}$. All transmitted electrons now lie above the threshold, and removing the lowest of them raises the mean. Deep in pinch-off the mean lies $kT$ above the threshold. At $x=0$, \eqref{pinch} gives $s=2\ln2=1.386$, in agreement with \eqref{threshold}; at $x=5$ it gives $6.003$.

The conductance meanwhile falls as $f(x)\simeq e^{-x}$, so a weak parallel path matters. Suppose such a path has an energy-independent transmission $\ell>0$. It adds $\ell$ to the denominator and, by symmetry, nothing to the numerator. Then $N$ is replaced by $\ell$ in \eqref{sx}. The argument for a single maximum used only $N>0$, so the leak produces a peak, at $\ell x_*=\ln(1+e^{-x_*})$.

\section{Numbers for the strip}

For hard walls the transverse wave number is $n\pi/W$. In atomic units the thresholds are
\begin{equation}
E_n=\frac{\pi^2n^2}{2W^2}=n^2E_1 .
\end{equation}
For $W=100$ angstrom this gives $E_1=0.003760$ eV, $E_2=0.015041$ eV and $E_3=0.033843$ eV. At 5 K, $kT=4.309\times10^{-4}$ eV. The smallest spacing, in units of $kT$, is
\begin{equation}
\frac{E_2-E_1}{kT}=\frac{0.015041-0.003760}{4.309\times10^{-4}}\approx26.2,
\end{equation}
so the wide-spacing result \eqref{sx} applies. These thresholds belong to the model with the bare mass. In a semiconductor the effective mass replaces it: with $m^*=0.067$, as in GaAs, the same width gives $E_1=0.056$ eV, and the thresholds above correspond to $W\approx390$ angstrom. The values of $S$ below do not depend on this as long as the steps are sharp and widely spaced.

For $N=1$, equation \eqref{peak} is $y^2=y+1$. Its root above one is the golden ratio, $y_1=(1+\sqrt5)/2=1.6180$, and $x_*=\ln y_1=0.4812$. With $k/e=86.17$ microvolt/K,
\begin{align}
S(\mu=E_2)&=-86.17\times\frac{\ln 2}{1.5}=-86.17\times0.4621=-39.82\ \text{microvolt/K},\\
S_{\rm peak}&=-86.17\times0.4812=-41.47\ \text{microvolt/K}.
\end{align}
The second value is $-4.147\times10^{-5}$ V/K. The peak lies below the threshold by $x_*kT=0.4812\times4.309\times10^{-4}=2.07\times10^{-4}$ eV.

For $N=2$ and $N=3$, a numerical root search gives $y_2=1.3247$ and $y_3=1.2207$. The peak thermopowers are $-24.23$ and $-17.19$ microvolt/K, against $-23.89$ and $-17.07$ microvolt/K at threshold.

When the spacing is large compared with $kT$, the thermopower nearly vanishes in the middle of a conductance plateau. Midway between $E_1$ and $E_2$ the two nearest steps lie at $x=\mp13.09$, and one channel is open. Each step contributes $h\simeq(13.09+1)e^{-13.09}$, so
\begin{equation}
s\simeq2\times14.09\,e^{-13.09}=5.8\times10^{-5}.
\end{equation}

\subsection{Steps of finite width}

Let each sharp step be replaced by the logistic function $1/[1+e^{-(E-E_n)/w}]$, with $r=w/kT\ll1$ and $w$ also small against the spacing. Such a step is an average of sharp steps displaced by $\xi$ (in units of $kT$), with the weight $p(\xi)=r^{-1}[-f'(\xi/r)]$. This weight is even and normalized.

At $\mu=E_{N+1}$ the denominator stays $N+\frac12$, because $f(\xi)+f(-\xi)=1$. The numerator becomes the average of $h(\xi)$. From $h'=xf'$ we have $h'(0)=0$ and $h''(0)=f'(0)=-\frac14$, hence $h(\xi)\simeq\ln2-\xi^2/8$. The variance is
\begin{align}
\langle\xi^2\rangle&=2r^2\int_0^\infty v^2[-f'(v)]\,dv=4r^2\int_0^\infty v f(v)\,dv \nonumber\\
&=4r^2\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j^2}=4r^2\,\frac{\pi^2}{12}=\frac{\pi^2r^2}{3}.
\end{align}
Here the second form follows by partial integration, and the sum from $f(v)=\sum_j(-1)^{j+1}e^{-jv}$ with $\int_0^\infty ve^{-jv}dv=1/j^2$. The alternating sum is $\sum_j j^{-2}=\pi^2/6$ less twice its even terms, $2\cdot\frac14\cdot\frac{\pi^2}{6}$. To leading order in $r$,
\begin{equation}
s(\mu=E_{N+1})\simeq\frac{\ln2-\pi^2r^2/24}{N+\frac12}. \label{smooth}
\end{equation}
For $N=1$ and $r=0.1$ this is $0.4594$, as is numerical quadrature of the energy average to this accuracy. The sharp step gives $0.4621$. The peak is lowered by a similar amount, from $0.481$ to $0.478$. ``Sharp'' therefore means $w\ll kT$, and the leading correction is quadratic in $w/kT$. For wider steps \eqref{smooth} overstates the drop: at $w=kT$ the $N=1$ threshold value is $0.333$. The unlimited growth \eqref{pinch} at the first step is also lost for wide steps. For $w=2kT$ the tail of the step below threshold carries the current, and $s$ levels off near $2$.

\subsection{A warmer contact}

At 40 K the thermal energy is eight times larger, and $(E_2-E_1)/kT$ is only $3.27$. The full sum \eqref{sum} must then be used. At $\mu=E_2$ it gives $s=0.598$, which is 29 percent above $\ln2/1.5$.

Both parts of the quotient push $s$ upwards. The neighbouring steps add their positive $h$ to the numerator. In the denominator, the first subband loses $1-f(x_1)=f(|x_1|)$, while the third gains $f(x_3)$. The loss is larger because $E_1$ is closer to $\mu$ than $E_3$ is; the still higher subbands add too little to alter this. The peak near $E_2$ has disappeared altogether. As $\mu$ is lowered from $E_2$ to $E_1$, the sum \eqref{sum} rises steadily, from $0.598$ through $0.895$ midway to $1.59$ at $E_1$. Sharp steps alone thus do not secure the simple formulas: the spacing must also be large compared with $kT$.

\section{Comparison of the estimate with the solution}

The values of $s=e|S|/k$ for wide spacing are as follows.

\begin{center}
\begin{tabular}{cccc}
$N$ & scaling, $1/(2N+1)$ & threshold, $\ln2/(N+\frac12)$ & peak, $\ln y_N$\\
1 & 0.333 & 0.4621 & 0.4812\\
2 & 0.200 & 0.2773 & 0.2812\\
3 & 0.143 & 0.1980 & 0.1995
\end{tabular}
\end{center}

The scaling argument finds the correct dependence on $N$ at threshold, because its picture of $N$ symmetric channels and one half-open channel is correct there. It is too small by the factor $2\ln2=1.386$ for every $N$. The electrons of the half-open channel have a mean excess energy $h(0)/f(0)=2\ln2$ in units of $kT$, where the estimate put one.

The assumption that the peak sits at threshold costs much less when $N\ge1$. The true peak exceeds the threshold value by 4.1, 1.4 and 0.7 percent of that value for $N=1$, 2 and 3. The shift arises because the conductance falls as $\mu$ is lowered through the step, while the numerator is stationary at threshold. With lower channels open, the conductance falls only a little between threshold and peak, from $N+\frac12$ to $N+f(x_*)$ in units of $2e^2/h$. This is 8 percent for $N=1$ and less for $N=2$ and 3. At $N=0$ there is no such background: the conductance falls towards zero, and the estimate, which gives $s\sim1$ at threshold, describes a point on a rising curve.
